# Counting bond electrons at the Ge/GaAs (001) interface: test program

```python
"""Electron count at Ge/GaAs (001), per 1x1 surface cell of area a^2/2.

Result under test: an abrupt Ge-As (Ge-Ga) interface has +1/2 (-1/2)
electron relative to two per bond. With only bonding bands filled its fixed
charge is +e/2 (-e/2). A plane As_x Ge_(1-x) between Ge and Ga gives
Q/e = x - 1/2, so a half-mixed plane is neutral. The two kinds of mixed
plane differ in potential step by e/(4 eps0 eps a).

Z: valence (Ga 3, Ge 4, As 5); a: cubic lattice constant; eps: dielectric
constant; ionicity: on-site energy shift in eV per unit of valence.
Lateral coordinates are in units of a/4; planes are a/4 apart.
The periodic cell has 40 planes with two atoms each (two 1x1 cells).
"""
import numpy as np
from scipy.constants import e, epsilon_0

N_PLANES = 40
GE_CUT, GAAS_CUT = 10, 30
E_S, E_P = -5.0, 0.0
V_SS, V_SP, V_PPS, V_PPP = -1.7, 1.8, 2.8, -0.8


def build_bonds():
    """Find every bond of the diamond-type lattice from atom positions."""
    sites, lookup = [], {}
    x, y = 0, 0
    for n in range(N_PLANES):
        for shift in (0, 2):
            site = ((x + shift) % 4, (y + shift) % 4, n)
            lookup[site] = len(sites)
            sites.append(site)
        x, y = (x + 1, y + 1) if n % 2 == 0 else (x - 1, y + 1)
    bonds = []
    for i, (sx, sy, n) in enumerate(sites):
        upward = ((1, 1), (-1, -1)) if n % 2 == 0 else ((-1, 1), (1, -1))
        for dx, dy in upward:
            j = lookup[((sx + dx) % 4, (sy + dy) % 4, (n + 1) % N_PLANES)]
            bonds.append((i, j, np.array([dx, dy, 1.0])))
    return bonds


BONDS = build_bonds()
coordination = np.zeros(2 * N_PLANES, int)
for i, j, _ in BONDS:
    coordination[i] += 1
    coordination[j] += 1
assert np.all(coordination == 4)


def hopping(d):
    u = d / np.linalg.norm(d)
    block = np.zeros((4, 4))
    block[0, 0] = V_SS
    block[0, 1:] = V_SP * u
    block[1:, 0] = -V_SP * u
    block[1:, 1:] = (V_PPS - V_PPP) * np.outer(u, u) + V_PPP * np.eye(3)
    return block


HOPS = [hopping(d) for _, _, d in BONDS]


def bond_surplus(Z):
    """Electrons beyond two per bond, near the interface at planes 19/20."""
    z = Z.ravel()
    total = 0.0
    for i, j, _ in BONDS:
        if GE_CUT <= i // 2 < GAAS_CUT:
            total += (z[i] + z[j]) / 4 - 2
    return total / 2


def solve(Z, ionicity):
    """Plane charges (e per 1x1 cell) with bonding bands filled; energies."""
    z = Z.ravel()
    n_atoms = len(z)
    n_filled = 2 * n_atoms
    # Time reversal supplies the other half of the 4x4 mesh.
    # The zone centre has zero weight and serves only to check the gap.
    mesh = [(fx, fy, 1 / 8) for fx in (-3/8, -1/8, 1/8, 3/8)
            for fy in (1/8, 3/8)] + [(0.0, 0.0, 0.0)]
    electrons = np.zeros(n_atoms)
    energies = []
    onsite = np.array([E_S, E_P, E_P, E_P])
    diagonal = (onsite[None, :] - ionicity * (z[:, None] - 4)).ravel()
    for fx, fy, weight in mesh:
        H = np.diag(diagonal).astype(complex)
        for (i, j, d), block in zip(BONDS, HOPS):
            phase = np.exp(2j * np.pi * (fx * d[0] + fy * d[1]) / 4)
            si, sj = slice(4*i, 4*i + 4), slice(4*j, 4*j + 4)
            H[si, sj] += phase * block
            H[sj, si] += np.conj(phase) * block.T
        values, vectors = np.linalg.eigh(H)
        energies.append(values)
        density = 2 * np.sum(np.abs(vectors[:, :n_filled])**2, axis=1)
        electrons += weight * density.reshape(n_atoms, 4).sum(axis=1)
    charge = (z - electrons).reshape(N_PLANES, 2).mean(axis=1)
    return charge, np.array(energies)


def interface_charges(q, cut=GAAS_CUT):
    """Charges of the interfaces at 19/20 and 39/0; cut planes are halved."""
    first = q[GE_CUT]/2 + q[GE_CUT + 1:cut].sum() + q[cut]/2
    second = q[cut]/2 + q[cut + 1:].sum() + q[:GE_CUT].sum() + q[GE_CUT]/2
    return first, second


def gap_of(energies):
    n = energies.shape[1] // 2
    return energies[:, n].min() - energies[:, n - 1].max()


# Ge on planes 0-19; GaAs on 20-39, beginning with As and ending with Ga.
abrupt = np.full((N_PLANES, 2), 4.0)
abrupt[20::2] = 5.0
abrupt[21::2] = 3.0
ga_first = abrupt.copy()
ga_first[20:] = 8 - abrupt[20:]
mixed = abrupt.copy()
mixed[20] = (5.0, 4.0)
mixed[39] = (3.0, 4.0)
mixed_ga_first = mixed.copy()
mixed_ga_first[20:] = 8 - mixed[20:]
quarter = abrupt.copy()
quarter[20] = 4.25
two_as = abrupt.copy()
two_as[39] = 4.0

count_as, count_ga = bond_surplus(abrupt), bond_surplus(ga_first)
count_mix_as, count_mix_ga = bond_surplus(mixed), bond_surplus(mixed_ga_first)
count_quarter = bond_surplus(quarter)

# Residual errors come from the finite distance between the interfaces.
TOL = 5e-3
results = {}
for ionicity in (0.5, 1.0):
    q, energies = solve(abrupt, ionicity)
    q_as, q_ga = interface_charges(q)
    assert gap_of(energies) > 0.5
    assert abs(q_as - count_as) < TOL
    assert abs(q_ga - count_ga) < TOL
    assert abs(interface_charges(q, GAAS_CUT - 1)[0] - q_as) < TOL
    results[ionicity] = (q[29], q_as, q_ga, gap_of(energies))
assert abs(results[0.5][0] - results[1.0][0]) > 0.05

q, energies = solve(mixed, 1.0)
mix_as, mix_ga = interface_charges(q)
gap_mixed = gap_of(energies)
assert gap_mixed > 0.5
assert abs(mix_as - count_mix_as) < TOL and abs(mix_as) < TOL
assert abs(mix_ga - count_mix_ga) < TOL and abs(mix_ga) < TOL

q, energies = solve(quarter, 1.0)
q_quarter = interface_charges(q)[0]
assert gap_of(energies) > 0.5
assert abs(q_quarter - (0.25 - 0.5)) < TOL
assert abs(q_quarter - count_quarter) < TOL

# Locate the widest gap without presupposing how many states lie below it.
q, energies = solve(two_as, 1.0)
separations = energies[:, 1:].min(axis=0) - energies[:, :-1].max(axis=0)
states_below = int(np.argmax(separations)) + 1
left_over = (two_as.sum() - 2 * states_below) / 2
assert separations.max() > 0.5
assert abs(left_over - 2 * count_as) < 1e-12

# Electrostatics with round inputs.
a, eps, drop = 5.65e-10, 15.0, 1.0
spacing, area = a / 4, a**2 / 2
sigma = e / (2 * area)
POINTS = 32


def potential(plane_charge):
    """Periodic Poisson solution for Gaussian-smeared charged planes."""
    step = spacing / POINTS
    rho = np.zeros(N_PLANES * POINTS)
    rho[::POINTS] = plane_charge * e / (area * step)
    G = 2 * np.pi * np.fft.fftfreq(len(rho), step)
    rho_G = np.fft.fft(rho) * np.exp(-(G * 0.3e-10)**2 / 2)
    phi_G = np.zeros_like(rho_G)
    phi_G[1:] = rho_G[1:] / (epsilon_0 * eps * G[1:]**2)
    return np.fft.ifft(phi_G).real


def period_average(phi, plane):
    return phi[(plane - 1) * POINTS:(plane + 1) * POINTS].mean()


phi = potential(abrupt.mean(axis=1) - 4)
field_numeric = (period_average(phi, 28) - period_average(phi, 32)) \
    / (4 * spacing)
field = sigma / (2 * epsilon_0 * eps)
assert abs(field_numeric / field - 1) < 1e-6
thickness = drop / field

# The same mixed plane at both ends gives a field-free superlattice.
as_mixed_planes = np.zeros(N_PLANES)
as_mixed_planes[[20, 38]] = 0.5
as_mixed_planes[21:38:2] = -1.0
as_mixed_planes[22:38:2] = 1.0
ga_mixed_planes = -as_mixed_planes
steps = []
for planes in (as_mixed_planes, ga_mixed_planes):
    phi = potential(planes)
    assert abs(period_average(phi, 27) - period_average(phi, 31)) < 1e-6
    steps.append(period_average(phi, 29) - period_average(phi, 9))
step_difference = e / (4 * epsilon_0 * eps * a)
assert abs((steps[1] - steps[0]) / step_difference - 1) < 1e-6

print("BOND COUNT, electrons beyond two per bond, per 1x1 cell")
for name, z1, z2 in (("Ge-Ge", 4, 4), ("Ga-As", 3, 5),
                     ("Ge-As", 4, 5), ("Ge-Ga", 4, 3)):
    print(f"electrons in one {name} bond: {(z1 + z2) / 4:.2f}")
print(f"abrupt Ge-As interface: {count_as:+.3f} electron")
print(f"abrupt Ge-Ga interface: {count_ga:+.3f} electron")
print(f"half Ge, half As plane: {abs(count_mix_as):.3f} electron")
print(f"half Ge, half Ga plane: {abs(count_mix_ga):.3f} electron")
print(f"plane with x = 1/4 As: {count_quarter:+.3f} electron")
print("TIGHT-BINDING TEST, bonding bands filled")
print(f"planes in periodic cell: {N_PLANES}")
print(f"on-site energies s, p of Ge: {E_S:.1f}, {E_P:.1f} eV")
print(f"hoppings ss, sp, pp-sigma, pp-pi: {V_SS:.1f}, {V_SP:.1f}, "
      f"{V_PPS:.1f}, {V_PPP:.1f} eV")
for ionicity, (bulk, q_as, q_ga, gap) in results.items():
    print(f"ionicity shift: {ionicity:.1f} eV per unit valence")
    print(f"  Ga plane charge in bulk GaAs: {bulk:+.3f} e per cell")
    print(f"  Ge-As interface charge: {q_as:+.4f} e per cell")
    print(f"  Ge-Ga interface charge: {q_ga:+.4f} e per cell")
    print(f"  smallest sampled gap: {gap:.2f} eV")
print(f"half-mixed Ge/As plane charge: {mix_as:+.4f} e per cell")
print(f"half-mixed Ge/Ga plane charge: {mix_ga:+.4f} e per cell")
print(f"smallest sampled gap, mixed planes: {gap_mixed:.2f} eV")
print(f"virtual-atom plane, x = 1/4: {q_quarter:+.4f} e per cell")
print(f"two Ge-As interfaces, states below gap: {states_below}")
print(f"valence electrons in that periodic cell: {two_as.sum():.0f}")
print(f"electrons left over per 1x1 cell: {left_over:.3f}")
print("ELECTROSTATIC EXAMPLE")
print(f"lattice constant: {a * 1e10:.2f} angstrom")
print(f"dielectric constant: {eps:.0f}")
print(f"surface cell area: {area * 1e20:.2f} angstrom^2")
print(f"plane spacing: {spacing * 1e10:.4f} angstrom")
print(f"interface charge density: {sigma:.4f} C/m^2")
print(f"same as number density: {sigma / e * 1e-4:.3e} per cm^2")
print(f"field in equal-thickness superlattice: {field * 1e-10:.4f} V/angstrom")
print(f"potential drop considered: {drop:.1f} V")
print(f"thickness giving that drop: {thickness * 1e10:.2f} angstrom")
print(f"thickness in plane spacings: {thickness / spacing:.2f}")
print(f"GaAs minus Ge potential, As-mixed: {steps[0]:+.4f} V")
print(f"GaAs minus Ge potential, Ga-mixed: {steps[1]:+.4f} V")
print(f"difference of the two steps: {step_difference:.4f} V")
print("done: every assertion held")
```

Running it gives:

```
BOND COUNT, electrons beyond two per bond, per 1x1 cell
electrons in one Ge-Ge bond: 2.00
electrons in one Ga-As bond: 2.00
electrons in one Ge-As bond: 2.25
electrons in one Ge-Ga bond: 1.75
abrupt Ge-As interface: +0.500 electron
abrupt Ge-Ga interface: -0.500 electron
half Ge, half As plane: 0.000 electron
half Ge, half Ga plane: 0.000 electron
plane with x = 1/4 As: -0.250 electron
TIGHT-BINDING TEST, bonding bands filled
planes in periodic cell: 40
on-site energies s, p of Ge: -5.0, 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.7, 1.8, 2.8, -0.8 eV
ionicity shift: 0.5 eV per unit valence
  Ga plane charge in bulk GaAs: -0.561 e per cell
  Ge-As interface charge: +0.5000 e per cell
  Ge-Ga interface charge: -0.5000 e per cell
  smallest sampled gap: 2.65 eV
ionicity shift: 1.0 eV per unit valence
  Ga plane charge in bulk GaAs: -0.140 e per cell
  Ge-As interface charge: +0.5000 e per cell
  Ge-Ga interface charge: -0.5000 e per cell
  smallest sampled gap: 2.50 eV
half-mixed Ge/As plane charge: +0.0000 e per cell
half-mixed Ge/Ga plane charge: -0.0000 e per cell
smallest sampled gap, mixed planes: 2.67 eV
virtual-atom plane, x = 1/4: -0.2500 e per cell
two Ge-As interfaces, states below gap: 160
valence electrons in that periodic cell: 322
electrons left over per 1x1 cell: 1.000
ELECTROSTATIC EXAMPLE
lattice constant: 5.65 angstrom
dielectric constant: 15
surface cell area: 15.96 angstrom^2
plane spacing: 1.4125 angstrom
interface charge density: 0.5019 C/m^2
same as number density: 3.133e+14 per cm^2
field in equal-thickness superlattice: 0.1889 V/angstrom
potential drop considered: 1.0 V
thickness giving that drop: 5.29 angstrom
thickness in plane spacings: 3.75
GaAs minus Ge potential, As-mixed: -0.2669 V
GaAs minus Ge potential, Ga-mixed: +0.2669 V
difference of the two steps: 0.5338 V
done: every assertion held
```
